Surface charge of SrTiO₃(001): a three-orbital model

**The statement to test**

Take a crystal with an insulating bulk, an insulating surface and zero macroscopic field. Let n be the outward normal, A the area of the surface cell and e > 0 the elementary charge. The surface theorem says

σ = P·n modulo e/A,

where P is the formal polarisation, computed from ion cores and electronic Wannier centres.

For cubic SrTiO₃, a = 3.905 Å (room temperature, listed by Zhang 2017). With A = a², the quantum e/A is 1.05 C/m².

**Step 1. Build the model**

Flat SrO and TiO₂ planes alternate at spacing a/2. Their formal charges are 2 − 2 = 0 and 4 − 4 = 0.

Let one electron pair per cell, in the p orbital of the O ion in the SrO plane, spread onto Ti. All other charges stay at their formal values. Without this pair, an SrO plane has charge +2e and a TiO₂ plane has charge 0.

Each Ti carries two orbitals, one facing the O above and one facing the O below. The model assumes that these two do not couple, that electrons do not interact, and that each orbital's charge sits at the height of its plane.

The bulk then splits into separate blocks. In the order Ti above, O, Ti below:

H = [ Δ  t₁  0 ]
    [ t₁  0  t₂ ]
    [ 0  t₂  Δ ], with Δ > 0.

Pause: which state does the pair fill?

It fills the lowest one. With T² = t₁² + t₂²,

E = ½[Δ − √(Δ² + 4T²)],

with unnormalised amplitudes (t₁, E − Δ, t₂). The total weight on the two Ti orbitals is

w = ½[1 − Δ/√(Δ² + 4T²)].

The pair therefore passes u = 2w t₁²/T² electrons up and d = 2w t₂²/T² electrons down, so u + d = 2w. The next level is at Δ > E, so the bulk is insulating.

**Step 2. Find P from the bulk**

The blocks do not couple, so each filled block state is a Wannier function. Measured from its O plane, its centre is at height (a/4)(u − d). The pair has charge −2e and the cell volume is aA, so for n pointing up

P·n = (e/A)(d − u)/2, modulo e/A.

Pause: what does cubic symmetry do to this?

Reflection in an SrO plane exchanges t₁ and t₂, so t₁ = t₂ and u = d. Hence P·n = 0 modulo e/A.

**Step 3. Count the charge at a surface**

Add plane charges from the top down and average the running sum over one bulk period. For equally spaced planes, this means counting whole planes down into the bulk, then half of the next plane.

Take t₁ = t₂ = t, with assumed values Δ = 4 eV and t = 1 eV. An O in the top plane has one Ti neighbour, so its Ti weight is s = ½[1 − Δ/√(Δ² + 4t²)].

Pause: bulk planes carry ±2we. Does the surface therefore carry a net charge?

Charges in units of e, from the top:

TiO₂ on top: −w, +2w, −2w = −0.0918, 0.184, −0.184
SrO on top: +2s, −2s − w, +2w = 0.106, −0.197, 0.184

Two whole planes and half the third give

TiO₂ on top: −w + 2w − w = 0
SrO on top: 2s − 2s − w + w = 0.

Both faces have σ = 0, although their individual planes are charged. The missing neighbour changes the charges near the surface by just what is needed.

**Step 4. Break the symmetry**

Keep the planes in place, but assume t₁ = 1.2 eV and t₂ = 0.8 eV.

Pause: which sign will σ have on the upper face?

More electrons now move up, so it is negative. With TiO₂ on top, the planes carry −u, +2w and −2w, and

σA/e = −u + 2w − w = (d − u)/2 = −0.0363.

This is the bulk result of Step 2. It corresponds to σ = −0.0382 C/m².

**Step 5. See where "modulo" enters**

Return to the cubic case with TiO₂ on top. The upward-facing Ti orbital has no partner and is empty. Assume that a surface exchange field splits its two spin states, leaving both above E. Fill the lower one in every cell.

Pause: what changes?

The surface is still insulating and P is unchanged, but σ is now −e/A. The bulk fixes σ up to this integer.

**Check yourself**

Replace the formal plane charges by +e for AO and −e for BO₂, as for III–III ions (3 − 2 and 3 − 4). Keep u = d. Can an insulating face with cell area A be neutral?

Answer: No. The added charges give 1 − ½ = ½ for AO on top and −1 + ½ = −½ for BO₂ on top, in units of e/A. Adding an integer to either cannot give zero. For I–V ions the plane charges change sign, and the conclusion is the same. In SrTiO₃ the formal plane charges vanish, so zero is an allowed value.